# Strain-Induced Electric-Field Gradient at a Nucleus in a Cubic Crystal, part 1

(Sections cited here and not found follow in the second part.)

## 1. The form of the gradient fixed by symmetry

Take an arsenic nucleus in a flat InGaAs quantum dot, with strains of −1.1 %, −0.9 % and +0.9 % along the three cube axes. In the model worked out below, its four spin levels split into two pairs that lie about $7\times10^{-9}$ eV apart. If all three strains were −1.1 %, the lattice would be more strongly compressed and yet the splitting would vanish. To first order in the strain, the nucleus responds to a change of shape and ignores a change of volume. This section shows why, and how far cubic symmetry determines the response.

### What the nucleus feels

The algebra is in atomic units: the elementary charge, the electron mass, $\hbar$ and $4\pi\varepsilon_0$ are all one. The nucleus of interest is at the origin. The other nuclei have charges $Z_A$ and positions $\mathbf R_A$, and the electrons have number density $n(\mathbf r)$ and charge −1 each. The potential of everything except the central nucleus is

$$\phi(\mathbf r)=\sum_A\frac{Z_A}{|\mathbf r-\mathbf R_A|}-\int\frac{n(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r'. \tag{1}$$

Let $G_{ij}=\partial_i\partial_j\phi$ at the origin. Poisson's equation is $\nabla^2\phi=-4\pi\rho$, where $\rho$ is the charge density. At the origin $\rho=-n(0)$, so

$$G_{xx}+G_{yy}+G_{zz}=4\pi n(0). \tag{2}$$

The electric-field gradient is defined as the traceless part,

$$V_{ij}=G_{ij}-\tfrac13\delta_{ij}\sum_k G_{kk},\qquad V_{xx}+V_{yy}+V_{zz}=0. \tag{3}$$

To see why the trace is removed, consider the energy of the nuclear charge density $\rho_N$ in this potential. The second-order term of the Taylor expansion of $\phi$ gives

$$W=\tfrac12\sum_{ij}G_{ij}\int\rho_N x_ix_j\,d^3x. \tag{4}$$

Here $G_{ij}$ is taken as constant over the nuclear volume. Insert $G_{ij}=V_{ij}+\frac13\delta_{ij}\sum_kG_{kk}$. The second part gives $\frac16\sum_kG_{kk}\int\rho_N r^2d^3x$. This depends on the size of the nucleus but not on its orientation, so it shifts all spin levels equally and cannot split them. In the first part we may replace $x_ix_j$ by $x_ix_j-\frac13\delta_{ij}r^2$, because the added term multiplies $\sum_iV_{ii}=0$. With

$$Q_{ij}=\int\rho_N(3x_ix_j-\delta_{ij}r^2)\,d^3x, \tag{5}$$

the part that depends on orientation is therefore

$$W=\tfrac16\sum_{ij}V_{ij}Q_{ij}. \tag{6}$$

An explicit formula for $V_{ij}$ follows by differentiating $1/|\mathbf r-\mathbf R|$ twice. The first derivative is $-(r_i-R_i)/|\mathbf r-\mathbf R|^3$. The second, at $\mathbf r=0$, is $-\delta_{ij}/R^3+3R_iR_j/R^5$. Hence

$$V_{ij}=\sum_AZ_A\frac{3R_{Ai}R_{Aj}-\delta_{ij}R_A^2}{R_A^5}-\int n(\mathbf r)\frac{3r_ir_j-\delta_{ij}r^2}{r^5}\,d^3r. \tag{7}$$

Near the origin the angular integration is done first. The spherical part of the density then drops out, and its contact contribution is the trace already removed in (3).

### Strain and the linear response

Let $\mathbf u(\mathbf r)$ be the displacement field of the lattice. Its gradient has a symmetric and an antisymmetric part,

$$\frac{\partial u_i}{\partial x_j}=\epsilon_{ij}+\omega_{ij},\qquad \epsilon_{ij}=\frac12\left(\frac{\partial u_i}{\partial x_j}+\frac{\partial u_j}{\partial x_i}\right). \tag{8}$$

The tensor strain $\epsilon_{xy}$ is half the engineering shear. Positive $\epsilon_{zz}$ means elongation. In a dot, the strain is measured from the unstrained lattice of the dot material itself, not from that of the substrate. We assume that the strain is uniform over the region that determines $V$, that there is no electric field, and that the electronic ground state is non-degenerate, so that $V$ is a smooth function of strain.

In the unstrained crystal, let the site have one of the five cubic point groups T, Th, Td, O or Oh. All of them contain twofold rotations about $x$, $y$, $z$ and threefold rotations about the body diagonals. The twofold rotation about $z$ sends $(x,y,z)$ to $(-x,-y,z)$. It reverses $V_{xz}$ and $V_{yz}$, which must therefore be zero; the rotation about $x$ does the same for $V_{xy}$. A threefold rotation permutes $x,y,z$ cyclically, so $V_{xx}=V_{yy}=V_{zz}$. Their sum is zero by (3), so each is zero:

$$V_{ij}=0\quad\text{without strain.} \tag{9}$$

This disposes of the antisymmetric part of (8). To first order $1+\epsilon+\omega=(1+\omega)(1+\epsilon)$, which is a strain followed by a small rigid rotation. The rotation turns $V(\epsilon)$ into $(1+\omega)V(\epsilon)(1-\omega)$. The correction is a product of $\omega$ and $V(\epsilon)$. Since $V(\epsilon)$ starts at first order by (9), this correction is of second order. The leading response is therefore

$$V_{ij}=\sum_{kl}S_{ijkl}\,\epsilon_{kl}, \tag{10}$$

where $S_{ijkl}$ is symmetric in $i,j$ and may be chosen symmetric in $k,l$.

Atoms in the unit cell may also shift relative to one another when the cell is strained. If these internal shifts have relaxed, they are themselves linear functions of $\epsilon$, and their effect is contained in $S$. The relaxed crystal has the same site symmetry before strain as the unrelaxed description, so the argument below covers both cases. The numerical coefficients will differ between them.

### Twofold and threefold rotations

Let $g$ be the matrix of a symmetry operation of the site. Applying $g$ to the whole strained crystal turns the strain into $g\epsilon g^{T}$ and the gradient into $gVg^{T}$. Because $g$ leaves the unstrained crystal unchanged, the new pair must obey (10) with the same coefficients. Thus $S$ is invariant when $g$ acts on all four indices.

Consider a coefficient whose four indices contain $x$, $y$ and $z$ respectively $n_x$, $n_y$ and $n_z$ times. The twofold rotation about $z$ multiplies it by $(-1)^{n_x+n_y}$, and the one about $x$ by $(-1)^{n_y+n_z}$. For a non-zero coefficient both exponents must be even, so $n_x,n_y,n_z$ are all even or all odd. Three odd numbers have an odd sum, whereas here $n_x+n_y+n_z=4$. All three are therefore even.

It follows that $V_{zz}$ contains $\epsilon_{xx}$, $\epsilon_{yy}$ and $\epsilon_{zz}$ but no shear strain, while $V_{xy}$ contains $\epsilon_{xy}$ alone. The threefold rotation makes coefficients equal when they differ by a cyclic permutation of the axes. We name them

$$\begin{aligned}S_{11}&=S_{xxxx}=S_{yyyy}=S_{zzzz},\\ S_{12}&=S_{xxyy}=S_{yyzz}=S_{zzxx},\\ S_{13}&=S_{xxzz}=S_{yyxx}=S_{zzyy},\\ S_{44}&=S_{xyxy}=S_{yzyz}=S_{zxzx}.\end{aligned} \tag{11}$$

The diagonal components are then

$$\begin{aligned}V_{xx}&=S_{11}\epsilon_{xx}+S_{12}\epsilon_{yy}+S_{13}\epsilon_{zz},\\ V_{yy}&=S_{11}\epsilon_{yy}+S_{12}\epsilon_{zz}+S_{13}\epsilon_{xx},\\ V_{zz}&=S_{11}\epsilon_{zz}+S_{12}\epsilon_{xx}+S_{13}\epsilon_{yy}.\end{aligned} \tag{12}$$

For the shear component, the sum in (10) contains both $\epsilon_{xy}$ and $\epsilon_{yx}$, which are equal. This gives the factor of two in

$$V_{xy}=2S_{44}\epsilon_{xy},\quad V_{yz}=2S_{44}\epsilon_{yz},\quad V_{zx}=2S_{44}\epsilon_{zx}. \tag{13}$$

### The fourfold operation and the zero trace

The group Td contains the operation S4, which sends $(x,y,z)$ to $(y,-x,-z)$. The groups O and Oh contain the fourfold rotation $(x,y,z)\to(-y,x,z)$. Either one exchanges $\epsilon_{xx}$ with $\epsilon_{yy}$ and leaves $V_{zz}$ unchanged. The last line of (12) must therefore give the same value after the exchange:

$$S_{12}=S_{13}\qquad\text{for Td, O and Oh.} \tag{14}$$

Adding the three lines of (12) and using (3) gives

$$(S_{11}+S_{12}+S_{13})(\epsilon_{xx}+\epsilon_{yy}+\epsilon_{zz})=0. \tag{15}$$

This holds for every strain, so the first bracket vanishes. With (14) it becomes $S_{11}+2S_{12}=0$, or $S_{12}=-S_{11}/2$. The last line of (12) is then

$$V_{zz}=S_{11}\left[\epsilon_{zz}-\frac{\epsilon_{xx}+\epsilon_{yy}}{2}\right]. \tag{16}$$

The other two diagonal components follow by cyclic exchange. The factor one half combines two facts: the two transverse directions are equivalent, and the trace is zero. Had the contact term (2) been kept, the trace would not vanish and $S_{12}$ would be independent of $S_{11}$.

The count of coefficients can be confirmed without this reasoning, by solving the invariance conditions numerically from the group generators. For Td, O and Oh three independent coefficients are found before the trace condition and two after it. For T and Th the numbers are four and three.

### When cubic symmetry is not enough

The groups T and Th have no fourfold operation, and (14) need not hold. Equation (15) still requires $S_{12}+S_{13}=-S_{11}$. Writing $D=(S_{12}-S_{13})/2$, we have $S_{12}=-S_{11}/2+D$ and $S_{13}=-S_{11}/2-D$, so that

$$V_{zz}=S_{11}\left[\epsilon_{zz}-\frac{\epsilon_{xx}+\epsilon_{yy}}{2}\right]+D(\epsilon_{xx}-\epsilon_{yy}). \tag{17}$$

A small model shows that $D$ can differ from zero. Place twelve charges at $(0,\pm1,\pm a)$, $(\pm a,0,\pm1)$ and $(\pm1,\pm a,0)$, with $a=0.3$. Each charge is paired with the one obtained by reversing its coordinate $a$, and its value equals the pair distance divided by $2a$. All charges are one before strain. Now set $\epsilon_{xx}=e$, $\epsilon_{yy}=-e$ and $\epsilon_{zz}=0$, for which (16) predicts $V_{zz}=0$.

The charges of the second group change to $1+e$ and those of the third to $1-e$, because their pairs lie along $x$ and $y$. With $R^2=1+a^2$, equation (7) gives

$$\delta V_{zz}=\frac{4e(3-R^2)}{R^5}+\frac{4eR^2}{R^5}=\frac{12e}{R^5}. \tag{18}$$

The displacements at fixed charge add nothing. Under this strain $R^2$ changes by $2e(x^2-y^2)$, so $3z^2/R^5-1/R^3$ changes by $e(x^2-y^2)(3/R^5-15z^2/R^7)$. Over the three groups, $x^2-y^2$ takes the values $-1$, $a^2$ and $1-a^2$, with sum zero. The product $z^2(x^2-y^2)$ takes the values $-a^2$, $a^2$ and $0$, again with sum zero. Equation (18) gives $12/1.09^{5/2}=9.67$ per unit $e$, and a numerical derivative of the whole model gives 9.674. "Cubic" in the statement of (16) must therefore mean Td, O or Oh. The sites in zincblende crystals have the group Td.

### Reading the result

Let $\theta=\epsilon_{xx}+\epsilon_{yy}+\epsilon_{zz}$ be the relative change of volume. Substituting $\epsilon_{xx}+\epsilon_{yy}=\theta-\epsilon_{zz}$ in (16) gives

$$V_{zz}=\tfrac32S_{11}\left(\epsilon_{zz}-\tfrac13\theta\right). \tag{19}$$

At first order, only the departure from the mean strain counts. Equal strains along all axes give zero, which explains the vanishing splitting in the opening comparison. For a flat layer with equal in-plane strains $\epsilon_\parallel$, (16) reduces to $V_{zz}=S_{11}(\epsilon_{zz}-\epsilon_\parallel)$.

Equation (16) holds along a cube axis. For a stretch $\epsilon$ along the unit vector $\mathbf m=(1,1,1)/\sqrt3$, every component of the strain tensor equals $\epsilon/3$. The diagonal gradients vanish by (16), and each of the six off-diagonal elements is $2S_{44}\epsilon/3$ by (13). The gradient along $\mathbf m$ is

$$V_{mm}=\frac13\sum_{ij}V_{ij}=\frac13\cdot6\cdot\frac{2S_{44}\epsilon}{3}=\frac43S_{44}\,\epsilon. \tag{20}$$

A stretch along a cube axis gives $S_{11}\epsilon$ instead. The two agree if $S_{44}=\frac34S_{11}$, which is the isotropic case, and cubic symmetry does not require this.

## 2. Size of the coefficient, nuclear levels and limits

In this half, $V_{ij}$ is the traceless electric-field gradient at the nucleus, $\epsilon_{ij}$ the tensor strain, and $x,y,z$ the cube axes. For a site of symmetry Td, O or Oh the leading response to strain is $V_{zz}=S_{11}[\epsilon_{zz}-(\epsilon_{xx}+\epsilon_{yy})/2]$, equation (16), together with $V_{xy}=2S_{44}\epsilon_{xy}$, equation (13), and their cyclic images. The energy that orients the nucleus is $\frac16\sum V_{ij}Q_{ij}$, equation (6). Symmetry leaves the size and sign of $S_{11}$ and $S_{44}$ open.

### Four point charges

The simplest estimate replaces the surroundings by four charges $q$ at distance $R$, at the corners of a tetrahedron. Each has $x^2=y^2=z^2=R^2/3$ before strain. Its contribution to $V_{zz}$ in (7) has the numerator $3z^2-R^2=2z^2-x^2-y^2$, which is then zero.

A strain $\epsilon_{zz}$ changes $z^2$ to $z^2(1+2\epsilon_{zz})$ at first order. The numerator becomes $2(R^2/3)(2\epsilon_{zz})=4R^2\epsilon_{zz}/3$. The change of the denominator multiplies a numerator that was zero, so it enters at second order. Adding four equal terms gives

$$V_{zz}=4q\,\frac{4R^2\epsilon_{zz}}{3R^5},\qquad S_{11}=\frac{16q}{3R^3}. \tag{21}$$

For $q=1$ and $R=2.40$ Å, roughly the bond length of GaAs, this is 5.56 V/Å². The measured coefficient of arsenic in GaAs is roughly 240 V/Å² in magnitude, about 43 times larger. Bare neighbour charges of this size therefore do not account for the response. The factor $1/r^3$ in (7) gives great weight to electrons close to the nucleus. Their distortion is a plausible source of the difference, but the present calculation does not establish this for GaAs.

Symmetry fixes the form of the first-order response at Td, O and Oh sites but leaves $S_{11}$ and $S_{44}$ open, and bare neighbour charges give only about 1/43 of the measured arsenic coefficient. It remains to examine the role of the electrons in a small ion, to find the nuclear level splitting in the dot, and to estimate the effects left out.
